Temkin Isotherm from Langmuir Sites with Uniformly Distributed Binding Energies

Suppose a precursor sticks to a rough, polycrystalline film, and its coverage is predicted from one Langmuir isotherm with the mean binding energy. In the example worked below, that isotherm is half full at 0.0485 Torr. At 0.001 Torr it gives a coverage x/(1 + x) with x = 0.001/0.0485 = 0.0206, which is 0.020. At 1 Torr, x = 20.6 and the coverage is 0.954. If the sites have the same mean energy but are spread evenly over 0.7 eV, the coverages are 0.217 and 0.722. The single-energy model is wrong by a factor of ten at the low pressure, and it promises a nearly saturated surface at the high one. The spread of energies replaces a sharp rise by a slow one, linear in the logarithm of pressure over the middle of the range.

The model and one site

Each site holds at most one molecule, and the sites do not influence one another. The binding energy E is positive, and a larger E means stronger binding. Adsorption has no barrier, so E is also the barrier to desorption. All sites share one sticking probability S, one area A and one desorption prefactor ν. Logarithms are natural unless decades are named, and k is Boltzmann's constant.

The arrival rate follows from the Maxwell distribution of the velocity component v towards the surface. The flux is the gas density n = P/kT times the integral of v over its distribution, restricted to approaching molecules, v > 0:

n ∫₀^∞ v √(m/2πkT) exp(−mv²/2kT) dv = n √(kT/2πm) = P/√(2πmkT).

An empty site therefore gains a molecule at the rate aP, with a = SA/√(2πmkT). A full site loses its molecule at the rate d = ν exp(−E/kT). The occupancy θ obeys

dθ/dt = aP(1 − θ) − dθ.

In the last term d multiplies θ. Setting the right side to zero gives aP = (aP + d)θ, and division by d gives the Langmuir isotherm

θ = KP/(1 + KP),
K(E) = a/d = K₀ exp(E/kT),
K₀ = SA/[ν√(2πmkT)].

The approach to this value is exponential with time constant 1/(aP + d). The strongest site has the smallest d and is the slowest. Averaging equilibrium isotherms is justified once the exposure is long compared with its time constant.

Now let the energies be uniformly distributed between E₁ and E₂, with width Δ = E₂ − E₁. The fraction of sites in dE is dE/Δ. Write

s = Δ/kT, K₁ = K(E₁), K₂ = K(E₂), so that K₂/K₁ = e^s.

The mean coverage is

Θ = (1/Δ) ∫ θ(E) dE, taken from E₁ to E₂.

The result to be derived is that, for s ≫ 1 and 1/K₂ ≪ P ≪ 1/K₁,

Θ ≈ (1/s) ln(K₂P).

This is the Temkin line. The two inequalities on P say that the strongest sites are nearly full and the weakest nearly empty.

First derivation: integrate over the energies

Put y = K(E)P. Since y is proportional to exp(E/kT), dy = y dE/kT, or dE = kT dy/y. The occupancy is y/(1 + y), so the factor y cancels:

Θ = (kT/Δ) ∫ [y/(1 + y)] dy/y = (1/s) ∫ dy/(1 + y),

with y running from K₁P to K₂P. The integral is a logarithm:

Θ = (1/s) ln[(1 + K₂P)/(1 + K₁P)].

Within the model this holds at every pressure and for every width. To extract the Temkin line, write 1 + K₂P = K₂P[1 + 1/(K₂P)]. Then

Θ = (1/s) ln(K₂P) + (1/s){ln[1 + 1/(K₂P)] − ln(1 + K₁P)}.

The first term is the line and the second is its error. Because 0 < ln(1 + x) < x for positive x, the error lies between −K₁P/s and +1/(sK₂P). It is positive at low pressure, where strong sites are not yet full, and negative at high pressure, where weak sites have begun to fill. It vanishes when 1/(K₂P) = K₁P, that is, at

P_m = 1/√(K₁K₂).

There the line gives (1/s) ln√(K₂/K₁) = (1/s)(s/2) = 1/2, so half coverage lies on both curves.

The two ends of the isotherm are different laws. When K₂P ≪ 1, ln(1 + x) ≈ x gives

Θ ≈ (K₂ − K₁)P/s,

which is linear in pressure and dominated by the strongest sites. The Temkin line fails here; it even becomes negative below P = 1/K₂. When K₁P ≫ 1, use ln(1 + x) ≈ ln x + 1/x in both logarithms:

Θ ≈ (1/s)[ln(K₂/K₁) + 1/(K₂P) − 1/(K₁P)].

The first logarithm equals s, so

1 − Θ ≈ (1/K₁ − 1/K₂)/(sP).

The last vacancies are mainly on the weakest sites and disappear as 1/P. The line, in contrast, passes through 1 at P = 1/K₁ and keeps rising. If the distribution is narrow, s ≪ 1, the integrand hardly varies across the band and Θ returns to a single Langmuir isotherm. There is then no Temkin region.

Second derivation: follow the filling front

This route asks which sites are filling at a given pressure. Since θ depends on E and P only through KP, and ln(KP) = ln K₀ + ln P + E/kT, a change dE has the same effect as a change dE/kT in ln P. Therefore

∂θ/∂ln P = kT ∂θ/∂E.

Define the front energy E* by K(E*)P = 1, which gives

E* = −kT ln(K₀P).

With x = (E − E*)/kT, KP = e^x and θ = 1/(1 + e^(−x)). Differentiating with respect to x gives

∂θ/∂ln P = e^(−x)/(1 + e^(−x))² = 1/(e^(x/2) + e^(−x/2))² = 1/[4 cosh²(x/2)].

This is a bell centred on E*, with height 1/4. It falls to half height when cosh²(x/2) = 2, so its full width at half height is 4 arccosh(√2) kT = 3.53 kT. Its area in energy is kT, because the integral of kT ∂θ/∂E is kT times the rise of θ from 0 to 1. Sites well above E* are full, those well below are empty, and those within the bell are filling.

For any normalized density of sites f(E) that does not change with pressure,

dΘ/dln P = kT ∫ f(E) (∂θ/∂E) dE.

If f varies little across the bell, it can be taken outside the integral at E*, and the remaining integral is 1:

dΘ/dln P ≈ kT f(E*).

The front moves down in energy by kT for each unit rise in ln P, at the same rate everywhere. The slope of the isotherm therefore reads out the density of sites at the front. For a uniform density f = 1/Δ, with the bell well inside the band,

dΘ/dln P ≈ kT/Δ = 1/s.

A constant slope in ln P is a straight line. Equal factors of pressure uncover equal strips of energy, and a uniform density puts equal numbers of sites in them.

The slope leaves one constant to be found. The occupancy has the symmetry θ(E* + z) + θ(E* − z) = 1, since 1/(1 + e^(−x)) + 1/(1 + e^x) = 1. When E* is at the middle of the band, each site above it can be paired with one equally far below, and the mean of each pair is 1/2. Hence Θ = 1/2. The pressure at which this happens satisfies K₀P exp[(E₁ + E₂)/2kT] = 1, which is P = 1/√(K₁K₂) = P_m. Integrating the slope from there gives

Θ ≈ 1/2 + (1/s) ln(P/P_m)
= 1/2 + (1/s)[ln P + ½ ln(K₁K₂)].

Because K₁ = K₂e^(−s), ½ ln(K₁K₂) = ln K₂ − s/2. The term −1/2 that results cancels the +1/2, leaving

Θ ≈ (1/s) ln(K₂P),

as before.

How straight, and over what range

The slope for a uniform band can be kept without approximation. With f = 1/Δ, the integral of ∂θ/∂E is the difference of the occupancies at the two ends:

s dΘ/dln P = K₂P/(1 + K₂P) − K₁P/(1 + K₁P)
= (K₂ − K₁)P/[(1 + K₂P)(1 + K₁P)].

Let P = P_m e^u. Then K₂P = e^(u+s/2) and K₁P = e^(u−s/2). The numerator is 2e^u sinh(s/2). The denominator is 1 + 2e^u cosh(s/2) + e^(2u) = 2e^u[cosh u + cosh(s/2)]. Thus

s dΘ/dln P = sinh(s/2)/[cosh(s/2) + cosh u].

The slope is largest at u = 0. There, sinh(s/2) = 2 sinh(s/4) cosh(s/4) and 1 + cosh(s/2) = 2 cosh²(s/4), so the peak value is tanh(s/4), slightly below 1 for a broad band.

Suppose a fractional loss of slope ε, relative to 1/s, is acceptable. The condition is

cosh u ≤ sinh(s/2)/(1 − ε) − cosh(s/2).

A solution exists if the peak itself is good enough, tanh(s/4) ≥ 1 − ε, or

s ≥ 4 artanh(1 − ε).

For ε = 0.05 this requires Δ ≥ 7.33 kT. That gives the word "broad" a definite meaning, although at the minimum width the window is a single point.

For a much broader band the edges are simple. At the lower edge K₁P is negligible, and the loss is 1/(1 + K₂P) = ε. Then 1 + K₂P = 1/ε, and the closed isotherm gives

Θ_low ≈ ln(1/ε)/s.

By the pairing symmetry, reversing the sign of u turns Θ into 1 − Θ, so the upper edge is at 1 − ln(1/ε)/s. Intermediate loading means the coverage between these two values.

An example: ammonia on titanium nitride

Consider molecular ammonia on a polycrystalline TiN film at 600 K and 0.1 Torr, as a model of the ammonia step in TiN deposition. The binding energies are taken to run from 0.7 to 1.4 eV. This band, unit sticking and ν = 10¹³ s⁻¹ are rough assumptions, not measurements on a film. With the lattice constant set to 0.424 nm as a model input, the distance between titanium atoms on the (001) face is 0.424/√2 = 0.300 nm, and one site per titanium atom has an area of 0.0899 nm².

At 600 K, kT = 0.0517 eV and s = 0.70/0.0517 = 13.54. The arrival rate is a = 3.12 × 10⁵ s⁻¹ Torr⁻¹, so K₀ = a/ν = 3.12 × 10⁻⁸ Torr⁻¹. The Boltzmann factors then give

K₁ = 0.0237 Torr⁻¹, K₂ = 1.80 × 10⁴ Torr⁻¹.

At 0.1 Torr, K₂P = 1795 and K₁P = 0.00237. Both conditions for the line are met, and

Θ ≈ ln(1795)/13.54 = 7.493/13.54 = 0.553.

Direct quadrature over the energies gives 0.5533, and so does integration of the rate equations from an empty surface; the line gives 0.5535. The front picture gives the same number: E* = 1.013 eV, and the fraction of the band above it is (1.4 − 1.013)/0.7 = 0.553. The bell is 0.182 eV wide, about a quarter of the band.

The Temkin slope is ln 10/s = 2.303/13.54 = 0.170 per decade of pressure. The 5 percent window runs from 0.00106 to 2.22 Torr, or 3.3 decades, with coverage from 0.221 to 0.779. The simple estimate of the lower edge is ln 20/13.54 = 0.221. At the window edges the closed isotherm differs from the line by +0.0038 and −0.0038 in coverage. Outside, the disagreement grows: at 10⁻⁵ Torr the coverage is 0.012 but the line gives −0.127, and at 100 Torr they are 0.974 and 1.064.

Temperature and the heat of adsorption

The isosteric heat is defined at fixed coverage by q = kT²(∂ln P/∂T). Solving the Temkin line for pressure gives

ln P = ΔΘ/kT − ln K₀ − E₂/kT.

With S and ν independent of temperature, K₀ varies as T^(−1/2), so −ln K₀ contributes +1/(2T) to the derivative. The other two terms contribute −ΔΘ/kT² and +E₂/kT². Multiplication by kT² gives

q = E₂ − ΔΘ + kT/2.

The heat falls linearly with coverage because successive molecules occupy weaker sites. At half coverage it is 1.4 − 0.35 + 0.026 = 1.076 eV, which agrees with the value from numerical isotherms at neighbouring temperatures. At Θ = 0.3 the numerical heat is 1.212 eV and the linear law gives 1.216 eV.

That small difference can be traced. The closed isotherm can be written e^(sΘ)(1 + K₁P) = 1 + K₂P. Collecting P and using K₁ = K₂e^(−s),

K₂P = (e^(sΘ) − 1)/(1 − e^(−s(1−Θ))).

Relative to the line, the numerator adds ln(1 − e^(−sΘ)) to ln P. Since ds/dT = −s/T, this adds −ΔΘ/(e^(sΘ) − 1) to q. At Θ = 0.3 it is −0.21/(e^4.06 − 1) = −0.0037 eV. The denominator matters near full coverage, where it raises q.

The line also gives the sensitivity to temperature at fixed pressure. Along it ∂ln P/∂Θ = s, so

(∂Θ/∂T) at fixed P = −q/(kT²s) = −q/(ΔT),

where ΔT is the width Δ times the temperature. At the working point q = 1.4 − 0.387 + 0.026 = 1.039 eV, giving −1.039/(0.7 × 600) = −0.00247 per kelvin. A film 10 K hotter should lose 0.025 in coverage. The closed isotherm falls from 0.553 to 0.529 at 610 K.

What each derivation assumes

Both derivations use independent sites in equilibrium with the gas. They differ in what they need to know about the distribution.

The first needs the density over the whole band. In return it gives the coverage at every pressure, both end laws and a bound on the error. What it really uses is that ln K is uniformly distributed. It therefore survives a prefactor that varies exponentially with E, since ln K is then still linear in E. Provided K still increases with E, s is replaced by ln(K₂/K₁) with the new end values. If ν is ten times larger on the strongest sites than on the weakest, and is held fixed at mid-band, ln(K₂/K₁) falls to 13.54 − 2.30 = 11.24. The line then has slope 2.303/11.24 = 0.205 per decade; the computed mid-band slope is 0.203, lower because the band is finite. An energy width inferred from a slope thus depends on assuming a common prefactor.

The second needs the density only near the front, and only that it has little curvature over about 3.5 kT. The bell is symmetric about E*, so a linear variation of f cancels between its two halves. It applies to other smooth distributions, but it gives a slope, and the constant must come from elsewhere, here from symmetry. It also shows what uniformity contributes. A Gaussian density with the same mean and variance has a standard deviation of 0.202 eV. Its slope, in units of 1/s, is 1.26 at mid-band and 0.84 at the pressure of the upper window edge. The front formula kT f(E*) gives 1.38 and 0.86. It is 10 percent too high at mid-band because the density is curved there. Expand f about E*. The linear term vanishes by symmetry, and the bell has variance (π²/3)(kT)², so the leading relative correction to the slope is (π²/6)(kT)² f″/f. For a Gaussian of standard deviation σ, f″/f = (z² − 1)/σ² with z = (E* − mean)/σ. At mid-band z = 0 and the correction is −1.645 × (0.0517/0.202)² = −0.11; higher terms bring it to the observed −0.09. At the upper edge z is close to −1, the inflection point, and the formula is good to about 2 percent, even though the density changes by more than a factor of two across the bell. The isotherm still rises slowly, but it is not straight to 5 percent. Its coverage at 0.1 Torr is 0.567, close to the uniform value of 0.553, because this pressure is near P_m, where every distribution symmetric about the same mean gives one half. Agreement there says little about the shape of the distribution.

Neither derivation survives unchanged if the molecules repel one another. In mean field, with strong and weak sites well mixed, let every binding energy fall to E − wΘ. Each K is then multiplied by exp(−wΘ/kT), and the Temkin line becomes

Θ = (1/s)[ln(K₂P) − wΘ/kT].

Moving the last term to the left and multiplying by s gives Θ(s + w/kT) = ln(K₂P), or

Θ = [kT/(Δ + w)] ln(K₂P).

The line remains straight, but its slope measures Δ + w. This derivation assumes that Δ is much larger than kT. For identical sites, Δ = 0, the mean-field slope at half coverage is 1/(4 + w/kT). It approaches kT/w only when w is much larger than 4kT: it is 70 percent of kT/w at w = 9 kT, and it comes within 5 percent only above w = 76 kT. For a broad band, the slope of one isotherm alone cannot tell how much of Δ + w is a spread of sites and how much is a repulsion between molecules.

The model beside a real film

TiN is deposited from titanium tetrachloride and ammonia at temperatures of several hundred kelvin, and the example lies in that regime. The independence of the sites is doubtful. For upright point dipoles of roughly 1.5 D on a square lattice of 0.300 nm spacing, the pair energy summed over all neighbours gives w = 0.47 eV, comparable with Δ. This is an estimate of size: it omits image charges in the conducting film and the mutual depolarization of the molecules. With the other parameters held fixed, it lowers the coverage at 0.1 Torr from 0.55 to 0.33 and the mid-band slope from 0.170 to 0.102 per decade. Repulsion therefore changes the prediction far more than the curvature of the isotherm inside its window does.

Equilibration is fast in the model. The slowest sites relax in 32 μs at 0.1 Torr and 2.9 ms at the lower window edge, for unit sticking. At fixed pressure and fixed ν, a smaller S lengthens these times, but never beyond 1/d = 57 ms. It also lowers the coverage, since K is proportional to S. Chemistry is a further restriction. With the same prefactor, a molecule whose N–H bond can break over a barrier of kT ln(ν × 1 s) = 1.55 eV would survive for about one second if it stayed adsorbed, and a lower barrier shortens that time. The upper part of the assumed energy band is strong binding for an intact molecule, and dissociation should be suspected there first. A growing film can also carry chlorine left by the other precursor, which would block sites. The prefactor is uncertain too. Ammonia loses freedom to move and rotate when it binds, and this loss of entropy can put ν well above 10¹³ s⁻¹. Since the coverage depends on P and ν only through P/ν, a hundredfold larger ν acts like a hundredfold lower pressure: at 0.1 Torr the coverage falls from 0.553 to 0.217, the value given at the start for 0.001 Torr. The example therefore illustrates reversible uptake of intact ammonia on a clean film. It does not predict the coverage of a real film, and it leaves out the rest of the growth step. The numerical output lists the values used here.

Calculated quantities

```
Temperature 600 K, kT = 0.05170 eV
Energy band 0.7 to 1.4 eV, width 0.70 eV
Width over kT, s = 13.539
Prefactor 1.0e+13 1/s, sticking 1.0
Ammonia mass 17.03 u, TiN lattice constant 0.424 nm
Site spacing 0.2998 nm, area 0.0899 nm2
Arrival rate per empty site 3.1237e+05 1/(s Torr)
K0 = 3.1237e-08 1/Torr
K1 = 2.3681e-02 1/Torr, K2 = 1.7953e+04 1/Torr
Half-coverage pressure 4.8498e-02 Torr
Working pressure 0.1 Torr: K1P = 2.3681e-03, K2P = 1.7953e+03
Coverage there: quadrature 0.55332, closed form 0.55332, Temkin 0.55345
Coverage there from time integration 0.55332
Temkin slope per decade 0.1701, actual at working pressure 0.1696
Peak slope over 1/s: 0.99771
Window for 5 percent slope loss: 1.059e-03 to 2.221e+00 Torr
Window length 3.322 decades, coverage 0.2213 to 0.7787
Simple lower coverage limit ln(1/eps)/s = 0.2213
Temkin error at window edges: +0.00378, -0.00378 (exact minus line)
Smallest width for such a window 7.327 kT = 0.3788 eV
Filling front at working pressure 1.0126 eV, full width 0.1823 eV = 3.5255 kT
Table: pressure (Torr), exact coverage, Temkin line
  1e-05  0.01220  -0.12685
  1e-04  0.07593  0.04322
  1e-03  0.21730  0.21330
  1e-02  0.38377  0.38338
  1e-01  0.55332  0.55345
  1e+00  0.72180  0.72353
  1e+01  0.87790  0.89360
  1e+02  0.97398  1.06368
  1e+03  0.99695  1.23375
Isosteric heat at coverage 0.3: numerical 1.2122 eV, linear law 1.2159 eV
Isosteric heat at coverage 0.5: numerical 1.0759 eV, linear law 1.0759 eV
Isosteric heat at coverage 0.7: numerical 0.9395 eV, linear law 0.9359 eV
Neglected effects:
Dipole 1.5 D, lattice sum 9.0336, repulsion w = 0.4707 eV
With repulsion: coverage 0.3314 at 0.1 Torr, mid slope 0.1016 per decade
Apparent width from that slope 1.1724 eV, true width plus w 1.1707 eV
Tenfold prefactor change: mid slope 0.2034 per decade
Gaussian energies, sigma 0.2021 eV: slope over 1/s 1.2588 at middle, 0.8443 at upper window edge
Gaussian coverage at 0.1 Torr 0.5670
Coverage at 0.1 Torr and 610 K: 0.52865
Slowest relaxation time 32.00 us at 0.1 Torr, 2.872 ms at lower window edge
Scission barrier giving a 1 s lifetime 1.5477 eV
```
